\section*{The muffin-tin zero and the Fourier coefficient V(0)}

\section*{Which region is averaged?}

\textbf{Q.} My LAPW calculation stores the potential between the muffin-tin spheres as
\begin{equation}
V(\mathbf r)=\sum_{\mathbf G}V(\mathbf G)\,e^{i\mathbf G\cdot\mathbf r}.
\label{series}
\end{equation}
I want the muffin-tin zero, meaning the average of this potential over the interstitial region. Every exponential with $\mathbf G\neq0$ averages to zero, so I read off $V(\mathbf G=0)$. Is anything missing?

\textbf{A.} The exponentials average to zero over the whole unit cell. You want the average over the cell with the spheres removed, and there they generally do not. Call the interstitial region $I$, its volume $\Omega_I$ and the cell volume $\Omega$. Let $\Theta(\mathbf r)$ be 1 in $I$ and 0 in the spheres, with
\begin{equation}
\Theta(\mathbf G)=\frac1\Omega\int_\Omega \Theta(\mathbf r)\,e^{-i\mathbf G\cdot\mathbf r}\,d^3r .
\end{equation}
Then
\begin{equation}
\int_I e^{i\mathbf G\cdot\mathbf r}d^3r=\int_\Omega\Theta(\mathbf r)\,e^{i\mathbf G\cdot\mathbf r}d^3r=\Omega\,\Theta(-\mathbf G),
\end{equation}
and $\mathbf G=0$ gives $\Omega_I=\Omega\,\Theta(0)$. Integrating (\ref{series}) over $I$ term by term and dividing by $\Omega_I$ gives
\begin{equation}
\bar V_I=\frac{1}{\Omega_I}\int_I V\,d^3r=\frac{\sum_{\mathbf G}V(\mathbf G)\,\Theta(-\mathbf G)}{\Theta(0)} .
\label{avg}
\end{equation}
The term $\mathbf G=0$ contributes $V(0)$; the others are what you left out.

\textbf{Q.} What is $\Theta(\mathbf G)$ for spheres, and does the minus sign matter?

\textbf{A.} Subtract from 1 the indicator function of each sphere, with radius $R_a$ and centre $\boldsymbol\tau_a$. For one sphere about the origin, the angular integration leaves
\begin{align}
\int_{s<R}e^{-i\mathbf G\cdot\mathbf s}d^3s
&=4\pi\int_0^R s^2\,\frac{\sin Gs}{Gs}\,ds
=\frac{4\pi}{G^3}\left(\sin GR-GR\cos GR\right)\nonumber\\
&=4\pi R^3\,\frac{j_1(GR)}{GR},
\end{align}
because $j_1(x)=\sin x/x^2-\cos x/x$. Moving the centre to $\boldsymbol\tau_a$ adds a phase, so
\begin{align}
\Theta(0)&=1-\sum_a\frac{4\pi R_a^3}{3\Omega},\\
\Theta(\mathbf G\neq0)&=-\sum_a\frac{4\pi R_a^3}{\Omega}\,\frac{j_1(GR_a)}{GR_a}\,e^{-i\mathbf G\cdot\boldsymbol\tau_a}.
\end{align}
The sign matters when the phases do not cancel. Take one off-centre sphere and $V=v_0+A\cos\mathbf G_1\!\cdot\mathbf r+B\sin\mathbf G_2\!\cdot\mathbf r$. With $\Theta(-\mathbf G)$ the sine term contributes in proportion to $B\sin\mathbf G_2\!\cdot\boldsymbol\tau$; with $\Theta(\mathbf G)$ that contribution changes sign. For example, take a simple cubic cell with $a=6$ bohr, a sphere of radius 2.4 bohr centred at $(0.9,1.8,0.3)$ bohr, $\mathbf G_1=(2\pi/a)(1,0,0)$, $\mathbf G_2=(2\pi/a)(1,1,0)$, and $v_0=0.3$, $A=0.1$, $B=0.2$ hartree. Direct quadrature gives 0.2850 hartree, $\Theta(-\mathbf G)$ gives the same, and $\Theta(\mathbf G)$ gives 0.2937 hartree.

\section*{What V(0) measures}

\textbf{Q.} Then what does $V(0)$ mean physically?

\textbf{A.} It is the cell average of the function the series represents, and the series also has values inside the spheres. LAPW does not use those values: there the potential has its own radial expansion. Let $\bar V_S$ be the average of the series over the spheres. Weighting the two regions by volume,
\begin{equation}
V(0)=\Theta(0)\,\bar V_I+[1-\Theta(0)]\,\bar V_S,
\end{equation}
and subtracting $\bar V_I$ from both sides,
\begin{equation}
V(0)-\bar V_I=[1-\Theta(0)]\,(\bar V_S-\bar V_I).
\label{diff}
\end{equation}
Your reading is right if the continuation happens to have the same average in the spheres as $V$ has outside.

\textbf{Q.} If the continuation is arbitrary, why does it not spoil (\ref{avg}) as well? That sum contains all the coefficients.

\textbf{A.} Add to $V$ a function $w$ that vanishes in $I$. The coefficient $V(0)$ changes by $\Omega^{-1}\int w\,d^3r$. The numerator of (\ref{avg}) changes by
\begin{equation}
\sum_{\mathbf G}w(\mathbf G)\,\Theta(-\mathbf G)=\frac1\Omega\int_\Omega w(\mathbf r)\,\Theta(\mathbf r)\,d^3r=0,
\end{equation}
since $w$ and $\Theta$ are nowhere both nonzero. The first equality is Parseval's relation and holds for square-integrable $w$.

There is a condition on cutoffs. A finite sum of plane waves is an analytic function, so if two such sums agree throughout an open region, they agree everywhere. Of the different continuations of one interstitial potential, at most one can therefore be a finite sum. With a finite set of $\mathbf G$, the independence holds up to the truncation error of $V$.

\section*{A lattice where the continuation can be varied}

\textbf{Q.} I would like to see two continuations of one potential.

\textbf{A.} Put point ions of charge $Z$ on a simple cubic lattice in a uniform neutralizing background. In Hartree atomic units, let $V$ be the potential energy of an electron, and fix its additive constant by giving the true potential zero cell average. Now replace each ion by a spherical density proportional to $(1-r^2/R^2)^n$ for $r<R$, with the same total charge. By Gauss's law the potential outside the sphere is unchanged; inside, it becomes smooth and depends on $n$. This is the pseudocharge construction.

\textbf{Q.} What are its Fourier coefficients?

\textbf{A.} With $x=GR$ and $t=r/R$, the transform of the density is proportional to
\begin{equation}
K_n(x)=\int_0^1t^2(1-t^2)^n j_0(xt)\,dt .
\end{equation}
Use $\frac{d}{dt}[t^{l+2}j_{l+1}(xt)]=x\,t^{l+2}j_l(xt)$ and integrate by parts. For $n\ge1$ the boundary term vanishes, and the first step gives
\begin{equation}
K_n=\frac{2n}{x}\int_0^1t^3(1-t^2)^{n-1}j_1(xt)\,dt .
\end{equation}
Each step lowers the power of $(1-t^2)$ by one and raises the order of the Bessel function by one. After $n$ steps,
\begin{equation}
K_n=\frac{2^n n!}{x^n}\int_0^1t^{n+2}j_n(xt)\,dt=2^n n!\,\frac{j_{n+1}(x)}{x^{n+1}} .
\end{equation}
For small $x$,
\begin{equation}
\frac{j_{n+1}(x)}{x^{n+1}}=\frac{1}{(2n+3)!!}\left[1-\frac{x^2}{2(2n+5)}+\dots\right],
\end{equation}
so the form factor normalized to $F_n(0)=1$ is
\begin{equation}
F_n(x)=(2n+3)!!\,\frac{j_{n+1}(x)}{x^{n+1}} .
\end{equation}
Poisson's equation, with a minus sign because the ions attract electrons, gives
\begin{equation}
V_n(\mathbf G\neq0)=-\frac{4\pi Z}{\Omega G^2}\,F_n(GR).
\end{equation}

\textbf{Q.} Poisson's equation says nothing about $\mathbf G=0$.

\textbf{A.} The chosen additive constant does. Smearing one ion adds to the true potential a function $w_n$ confined to its sphere. This function is positive, because smearing makes the well shallower, and its Fourier integral is $4\pi Z(1-F_n)/G^2$. The true potential has zero average, so $V_n(0)$ is the limit of this integral as $G\to0$, divided by $\Omega$:
\begin{equation}
V_n(0)=\frac{4\pi Z}{\Omega}\lim_{G\to0}\frac{1-F_n(GR)}{G^2}
=\frac{4\pi Z}{\Omega}\,\frac{R^2}{2(2n+5)}
=\frac{2\pi ZR^2}{(2n+5)\,\Omega}.
\label{vzero}
\end{equation}
The exponent $n$ is a numerical choice, and $V_n(0)$ depends on it.

\section*{Numbers}

\textbf{Q.} How large is the effect?

\textbf{A.} Take round parameters: lattice constant $a=6$ bohr, $R=2.4$ bohr, $Z=1$. Then $\Omega=216$ bohr$^3$, $\Omega_I=158.09$ bohr$^3$ and $\Theta(0)=0.7319$. For $n=2$, equation (\ref{vzero}) gives
\begin{equation}
V_2(0)=\frac{2\pi\times5.76}{9\times216}=0.0186\ \text{hartree}.
\end{equation}

The average can be found without any continuation. Inside the sphere, the spherical part of the true potential is
\begin{equation}
v(r)=-\frac Zr+C-\frac{2\pi Z}{3\Omega}r^2 .
\end{equation}
Here $C$ is the potential at the ion site due to all other charges. The last term comes from the negative background of number density $Z/\Omega$, for which $\nabla^2V=-4\pi Z/\Omega$. The cell average is zero, so the interstitial integral is minus the sphere integral:
\begin{align}
\bar V_I&=-\frac1{\Omega_I}\int_0^R4\pi r^2v(r)\,dr\nonumber\\
&=\frac1{\Omega_I}\left[2\pi ZR^2-\frac{4\pi R^3}{3}C+\frac{8\pi^2ZR^5}{15\,\Omega}\right].
\label{closed}
\end{align}
An Ewald sum gives $C=0.4729$ hartree, and
\begin{equation}
\bar V_I=\frac{36.19-27.38+1.94}{158.09}=0.0680\ \text{hartree}=1.85\ \text{eV}.
\end{equation}
Quadrature of the Ewald potential over $I$ agrees. So does (\ref{avg}) for each continuation:
\begin{center}
\begin{tabular}{cccc}
$n$ & $V_n(\mathbf r=0)$ & $V_n(\mathbf G=0)$ & $\bar V_I$ from (\ref{avg})\\
2 & $-0.439$ & 0.0186 & 0.0680\\
4 & $-0.655$ & 0.0129 & 0.0680\\
8 & $-0.995$ & 0.0080 & 0.0680
\end{tabular}
\end{center}
All entries are in hartree. The second column shows how much the continuations differ at the nucleus. Taking $V_n(0)$ for the average puts the muffin-tin zero too low by 0.049 to 0.060 hartree, or 1.34 to 1.63 eV. For $n=2$, the volume weighting gives $\bar V_S=(0.0186-0.7319\times0.0680)/0.2681=-0.116$ hartree, and (\ref{diff}) returns $0.2681\times(-0.116-0.068)=-0.049$ hartree.

\textbf{Q.} Would smaller spheres remove the problem?

\textbf{A.} They reduce the absolute error. As $R\to0$ at fixed $n$, the first term of (\ref{closed}) dominates and $\bar V_I\to2\pi ZR^2/\Omega$. Both $\bar V_I$ and $V_n(0)$ vanish as $R^2$, and so does their difference. Their ratio, however, tends to $2n+5$, so with this choice of zero $V_n(0)$ does not become a good relative approximation to the average.

\textbf{Q.} And how many plane waves does (\ref{avg}) need?

\textbf{A.} It needs $\Theta(-\mathbf G)$ just for those $\mathbf G$ at which $V(\mathbf G)$ is kept, so the slow decay of $\Theta$ adds no second cutoff. With $|\mathbf G|\le4\times2\pi/a$, the truncation errors for $n=2,4,8$ are $1.9\times10^{-5}$, $-7\times10^{-7}$ and $-1.3\times10^{-5}$ hartree. They are far below the spread of $V_n(0)$, although the largest $n$ is not the best at this cutoff.

\section*{Setting V(0) to zero}

\textbf{Q.} My code sets $V(0)=0$. If I then change $n$, the average from (\ref{avg}) changes too. Does that contradict you?

\textbf{A.} No, because the interstitial potential has changed by a constant. Setting $V(0)=0$ subtracts $V_n(0)$ everywhere, so the energy zero now depends on $n$. In the model the average becomes 0.0494, 0.0551 and 0.0600 hartree for $n=2,4,8$. The independence refers to a fixed function in $I$, including its additive constant.

Differences within one calculation are unaffected. The spherical average of $V$ at the sphere edge becomes $-0.0183$, $-0.0125$ and $-0.0076$ hartree, and $\bar V_I$ lies 0.0676 hartree above it in all three cases. If the potential inside the spheres is matched to these edge values, it shifts by the same constant, and so do all the band energies. Compare a band energy with the $\bar V_I$ of the same calculation.

\section*{Consequences for a band energy}

\textbf{Q.} Suppose I build a muffin-tin potential, spherical inside and constant outside, and use $V(0)$ as the constant. What happens to the bands?

\textbf{A.} Write the Hamiltonian as $H(c)=H_0+c\,\Theta$, where $c$ is the constant. For a normalized, nondegenerate state, the terms from the change of $\psi$ cancel because the norm is fixed, leaving
\begin{equation}
\frac{d\varepsilon}{dc}=\langle\psi|\Theta|\psi\rangle=\int_I|\psi|^2d^3r .
\end{equation}
The slope is the interstitial weight of the state. It depends on $c$. The lowest energy is the minimum over normalized $\psi$ of $\langle H_0\rangle+c\langle\Theta\rangle$. A minimum of functions linear in $c$ is concave, so the weight of the lowest state cannot grow as $c$ rises.

For the lowest $\Gamma$ state of the model, in 739 plane waves, the weight is 0.319 at $c=\bar V_I$ and 0.367 midway between $V_8(0)$ and $V_2(0)$. Replacing $n=8$ by $n=2$ should therefore raise the energy by about $0.367\times(0.0186-0.0080)=0.0039$ hartree. The computed energies, $-0.1261$ and $-0.1222$ hartree, differ by that amount. The weights themselves still depend a little on the basis: in 10131 plane waves they are 0.311 and 0.358. A band energy has come to depend on the shape of a fictitious charge.

\textbf{Q.} Does $\bar V_I$ give the right energy, then?

\textbf{A.} Not in general. It is the best constant in the least-squares sense, because
\begin{equation}
\int_I(V-c)^2d^3r=\int_I(V-\bar V_I)^2d^3r+\Omega_I(\bar V_I-c)^2 ,
\end{equation}
where the cross term vanishes by the definition of $\bar V_I$. The first term remains: in the model, $V$ varies in $I$ with a root-mean-square deviation of 0.033 hartree about its average.

The full potential gives $-0.1093$ hartree for this state. The muffin-tin potential with $c=\bar V_I$ gives $-0.1054$, too high by 0.0039 hartree. With $c=V_n(0)$ the energy is too low by 0.013 to 0.017 hartree. Going from 341 to 739 plane waves lowers the energies themselves by about 0.004 hartree, so their absolute values are not converged beyond that level. The differences from the full-potential result change by at most 0.0005 hartree.

The potential in $I$ is far from constant: midway between neighbouring ions $V$ is 0.016 hartree, while at the corner of the cell centred on an ion it is 0.134 hartree. The least-squares property concerns this potential, not each eigenvalue, and another state can order the errors differently. Take the wavevector $(\pi/a)(1,1,1)$ and the lowest state there that has the full cubic symmetry about an ion. In 3544 plane waves, $c=\bar V_I$ puts its energy too high by 0.0019 hartree, while $c=V_2(0)$ puts it too low by only 0.0007 hartree.

\textbf{Q.} Which of these numbers does a full-potential calculation use?

\textbf{A.} It needs no muffin-tin zero in its Hamiltonian. Between plane waves normalized to the cell, with wavevectors differing by $\mathbf G$, the interstitial potential enters through
\begin{equation}
(V\Theta)(\mathbf G)=\sum_{\mathbf G'}V(\mathbf G')\,\Theta(\mathbf G-\mathbf G').
\end{equation}
At $\mathbf G=0$ this is $\Theta(0)\bar V_I$, by (\ref{avg}). If your code stores this product, divide its $\mathbf G=0$ coefficient by $\Theta(0)$ and you have the muffin-tin zero. If it stores $V(\mathbf G)$ itself, you need the sum.

\section*{Table of computed values}
\begin{verbatim}
lattice constant a = 6.0 bohr, sphere radius R = 2.4 bohr, Z = 1
cell volume = 216.000 bohr^3, interstitial volume = 158.094 bohr^3
Theta(0) = 0.731917
Theta(G) on first shell = -0.132785
site potential C = 0.472883 hartree
spherical potential at sphere edge = 0.000366 hartree
interstitial average, quadrature = 0.067991 hartree
interstitial average, closed form = 0.067991 hartree
interstitial average = 1.8501 eV
rms variation of V in interstitial = 0.033351 hartree
V at (3.0, 3.0, 3.0) bohr = 0.133656 hartree
V at (3.0, 0.0, 0.0) bohr = 0.015989 hartree
V at (2.0, 1.5, 1.2) bohr = 0.048967 hartree
G sums use integer index up to 40; low cutoff is 4
n = 2: V(0) = 0.018617 hartree, V at nucleus = -0.43858 hartree
  G-sum average = 0.067991 hartree, low-cutoff error = 1.9e-05 hartree
  average minus V(0) = 0.049374 hartree = 1.3435 eV
  with V(0) set to 0: average 0.049374, edge -0.018251 hartree
  average minus edge = 0.06762 hartree
n = 4: V(0) = 0.012889 hartree, V at nucleus = -0.65505 hartree
  G-sum average = 0.067991 hartree, low-cutoff error = -6.6e-07 hartree
  average minus V(0) = 0.055102 hartree = 1.4994 eV
  with V(0) set to 0: average 0.055102, edge -0.012523 hartree
  average minus edge = 0.06762 hartree
n = 8: V(0) = 0.007979 hartree, V at nucleus = -0.99543 hartree
  G-sum average = 0.067991 hartree, low-cutoff error = -1.3e-05 hartree
  average minus V(0) = 0.060012 hartree = 1.6330 eV
  with V(0) set to 0: average 0.060012, edge -0.007613 hartree
  average minus edge = 0.06762 hartree
off-centre sphere at 0.9, 1.8, 0.3 bohr
  V = 0.3 + 0.1 cos(G1.r) + 0.2 sin(G2.r) hartree
  G1 = (2 pi/a)(1,0,0), G2 = (2 pi/a)(1,1,0)
  quadrature = 0.285019 hartree
  with Theta(-G) = 0.285019, with Theta(G) = 0.293654 hartree
Gamma state, 341 plane waves: full potential -0.10534 hartree
  muffin-tin, constant = average: -0.10151 hartree
  interstitial weight, constant = average: 0.32587
  interstitial weight, midway between V(0) of n = 2 and 8: 0.37389
  constant = V(0), n = 2: -0.11865, minus full -0.01332 hartree
  constant = V(0), n = 4: -0.12078, minus full -0.01544 hartree
  constant = V(0), n = 8: -0.12263, minus full -0.01729 hartree
  average case minus full = 0.00382 hartree
Gamma state, 739 plane waves: full potential -0.10928 hartree
  muffin-tin, constant = average: -0.10541 hartree
  interstitial weight, constant = average: 0.31908
  interstitial weight, midway between V(0) of n = 2 and 8: 0.36668
  constant = V(0), n = 2: -0.12220, minus full -0.01292 hartree
  constant = V(0), n = 4: -0.12429, minus full -0.01501 hartree
  constant = V(0), n = 8: -0.12610, minus full -0.01682 hartree
  average case minus full = 0.00387 hartree
\end{verbatim}
